# Why two-dimensional Thomas–Fermi screening ignores density, yet weakens relative to k_F: test program

```python
# Result under test: a degenerate parabolic 2D channel has the screening
# wavevector q_TF = e^2 D/(2 eps0 kappa), D = g m/(2 pi hbar^2), which does
# not contain the density n, while q_TF/k_F falls as n^(-1/2).
# g: spin times valley degeneracy; m: in-plane mass; kappa: mean dielectric
# constant of the two sides; k_F, E_F: Fermi wavevector and energy.
# Internal units: nm and eV. Densities are in nm^-2 (1e14 cm^-2 = 1 nm^-2).
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit, ellipkm1, ai_zeros

HB2 = sc.hbar**2 / (sc.m_e * sc.e) * 1e18      # hbar^2/m_e, eV nm^2
COUL = sc.e / sc.epsilon_0 * 1e9               # e^2/eps0, eV nm
KB = sc.k / sc.e                               # eV/K

# Rough typical parameters of a TiN-gated n-channel high-k transistor
mass, g = 0.19, 4
kappa_s, kappa_ox = 11.7, 20.0
t_ox, t_il, kappa_il = 3.0, 0.7, 4.0
depth = 1.5
T_use = 4.0
densities = np.array([0.025, 0.05, 0.10])
kappa = (kappa_s + kappa_ox) / 2
D = g * mass / (2 * np.pi * HB2)
q_tf = COUL * D / (2 * kappa)
kf = np.sqrt(4 * np.pi * densities / g)
ef = HB2 * kf**2 / (2 * mass)


# --- Density of states by counting allowed momenta in a periodic box ---
def count_points(radius, dim):
    x = np.arange(-int(radius), int(radius) + 1)
    rest = radius**2 - x**2
    if dim == 3:
        rest = (rest[:, None] - x[None, :]**2).ravel()
        rest = rest[rest >= 0]
    return np.sum(2 * np.floor(np.sqrt(rest)) + 1)


box, window = 20000.0, 0.004
counted = []
for energy in ef:
    radii = [np.sqrt(2 * mass * (energy + s * window / 2) / HB2)
             * box / (2 * np.pi) for s in (-1, 1)]
    number = count_points(radii[1], 2) - count_points(radii[0], 2)
    counted.append(g * number / (box**2 * window))
counted = np.array(counted)
assert np.allclose(counted, D, rtol=3e-3)


def level_density(radius, dim, power):
    # dispersion E = radius**power, relative energy window of 10 percent
    energy = radius**power
    low, high = (0.95 * energy)**(1 / power), (1.05 * energy)**(1 / power)
    return (count_points(high, dim) - count_points(low, dim)) / (0.1 * energy)


growth = {}
for dim, power, r0 in ((2, 2, 1000.0), (2, 1, 1000.0), (3, 2, 130.0)):
    growth[dim, power] = (level_density(2 * r0, dim, power)
                          / level_density(r0, dim, power))
    assert abs(growth[dim, power] / 2.0**(dim - power) - 1) < 0.01


# --- Static response from its definition, integrated over momentum ---
def response_ratio(q):
    # q in units of k_F; result in units of D
    def chord(x):
        return np.sqrt(max(0.0, 1 - x * x))

    def integrand(p):
        return (chord(p - q / 2) - chord(p + q / 2)) / p
    edge = abs(1 - q / 2)
    total = quad(integrand, edge, 1 + q / 2, limit=300)[0]
    if q < 2:
        total += quad(integrand, 0, edge, limit=300)[0]
    return 2 * total / (np.pi * q)


for q in (0.3, 1.0, 1.9):
    assert abs(response_ratio(q) - 1) < 1e-5
for q in (2.5, 4.0):
    assert abs(response_ratio(q) - (1 - np.sqrt(1 - 4 / q**2))) < 1e-5
response_beyond = response_ratio(4.0)


# --- Numerical Poisson equation for a layered stack ---
def interaction(q, layers, h, mean_depth=0.0, sheet_response=0.0):
    # layers above the channel interface: (thickness, kappa, 1/length^2 term)
    # potential is zero at both ends; an ideal gate is the upper end
    below = int(round(15 / q / h))
    kap, scr = [np.full(below, kappa_s)], [np.zeros(below)]
    for thick, k_layer, s_layer in layers:
        cells = int(round(thick / h))
        kap.append(np.full(cells, k_layer))
        scr.append(np.full(cells, s_layer))
    kap, scr = np.concatenate(kap), np.concatenate(scr)
    charge = np.zeros(len(kap) - 1)
    face = below - 1
    if mean_depth == 0:
        charge[face] = 1.0
    else:
        z = (face - np.arange(face + 1)) * h
        weight = z**2 * np.exp(-3 * z / mean_depth)
        charge[:face + 1] = weight / weight.sum()
    local = kap * q**2 + scr
    band = np.zeros((3, len(charge)))
    band[1] = (kap[:-1] + kap[1:]) / h + h / 2 * (local[:-1] + local[1:])
    band[1, face] += sheet_response
    band[0, 1:] = -kap[1:-1] / h
    band[2, :-1] = -kap[1:-1] / h
    return COUL * charge @ solve_banded((1, 1), band, charge)


for q in (0.2, 0.6, 1.1):
    open_side = [(15 / q, kappa_ox, 0.0)]
    bare = interaction(q, open_side, 0.01)
    screened = interaction(q, open_side, 0.01, sheet_response=COUL * D)
    assert abs(bare * 2 * kappa * q / COUL - 1) < 1e-3
    assert abs(screened * 2 * kappa * (q + q_tf) / COUL - 1) < 1e-3
for q in (0.02, 0.3):
    gated = interaction(q, [(t_ox, kappa_ox, 0.0)], 0.02)
    formula = COUL / (q * (kappa_s + kappa_ox / np.tanh(q * t_ox)))
    assert abs(gated / formula - 1) < 1e-3
eps_gate_limit = 1 + COUL * D * t_ox / kappa_ox

# Gate metal: free-electron estimate with a rough carrier density for TiN
n_tin = 50.0                                   # nm^-3, i.e. 5e22 cm^-3
ef_tin = HB2 / 2 * (3 * np.pi**2 * n_tin)**(2 / 3)
lam_tin = 1 / np.sqrt(COUL * 1.5 * n_tin / ef_tin)
eps_kf = 1 + q_tf / kf
eps_2kf = 1 + q_tf / (2 * kf)
film = [(t_il, kappa_il, 0.0), (t_ox, kappa_ox, 0.0)]
metal = film + [(1.0, 1.0, 1 / lam_tin**2)]
eps_stack = np.array([1 + D * interaction(k, film, 0.005) for k in kf])
eps_metal = np.array([1 + D * interaction(k, metal, 0.005) for k in kf])
eps_full = np.array([1 + D * interaction(k, metal, 0.005, depth) for k in kf])
for values in (eps_stack, eps_metal, eps_full):
    assert np.all(np.diff(values) < 0)


# --- Temperature: derivative of the thermally filled density ---
def thermal_density(mu, kt):
    top = max(mu, 0) + 45 * kt
    return D * quad(lambda e: expit((mu - e) / kt), 0, top,
                    epsabs=1e-13, epsrel=1e-11, limit=300)[0]


kt300 = KB * 300
thermal = 1 - np.exp(-ef / kt300)
for n, factor in zip(densities, thermal):
    mu = brentq(lambda x: thermal_density(x, kt300) - n, -0.5, 0.5)
    step = 1e-4
    slope = (thermal_density(mu + step, kt300)
             - thermal_density(mu - step, kt300)) / (2 * step)
    assert abs(slope / D / factor - 1) < 1e-4


# --- Bare exchange in the ideal sheet ---
def mu_exchange(n):
    k_f = np.sqrt(4 * np.pi * n / g)

    def integrand(x):
        return x * 4 * ellipkm1(((1 - x) / (1 + x))**2) / (1 + x)
    integral = quad(integrand, 0, 1, epsabs=1e-11, limit=300)[0]
    return n / D - COUL / (2 * kappa) * k_f * integral / (4 * np.pi**2)


exchange = 1 - 2 * q_tf / (np.pi * g * kf)
for n, factor in zip(densities, exchange):
    dn = 1e-3 * n
    slope = (mu_exchange(n + dn) - mu_exchange(n - dn)) / (2 * dn)
    assert abs(D * slope - factor) < 1e-4

# --- Nonparabolic band E(1 + alpha E) = hbar^2 k^2/2m ---
alpha = 0.5                                    # 1/eV, rough


def kane_energy(k):
    gamma = HB2 * k**2 / (2 * mass)
    return (np.sqrt(1 + 4 * alpha * gamma) - 1) / (2 * alpha)


slope = (kane_energy(kf + 1e-5) - kane_energy(kf - 1e-5)) / 2e-5
nonparabolic = g * kf / (2 * np.pi * slope) / D
assert np.allclose(nonparabolic, 1 + 2 * alpha * kane_energy(kf), rtol=1e-6)

# --- Upper subbands in a triangular well, two sets of valleys ---
airy = -ai_zeros(20)[0]
dx = 0.01
x = dx * np.arange(1, 1600)
numeric = eigh_tridiagonal(2 / dx**2 + x, np.full(len(x) - 1, -1 / dx**2),
                           select='i', select_range=(0, 2))[0]
assert np.allclose(numeric, airy[:3], rtol=1e-4)
m_heavy = 0.92
m_upper = np.sqrt(mass * m_heavy)


def subbands(n):
    force = COUL * n / (2 * kappa_s)           # mean force, eV/nm
    lower = (HB2 / (2 * m_heavy))**(1 / 3) * force**(2 / 3) * airy
    upper = (HB2 / (2 * mass))**(1 / 3) * force**(2 / 3) * airy
    levels = np.concatenate([lower, upper]) - lower[0]
    dos = np.concatenate([np.full(20, D),
                          np.full(20, 8 * m_upper / (2 * np.pi * HB2))])
    return levels, dos


def many_subband_response(n, temperature):
    levels, dos = subbands(n)
    kt = KB * temperature

    def filled(mu):
        return np.sum(dos * kt * np.logaddexp(0, (mu - levels) / kt)) - n
    mu = brentq(filled, -1.0, 1.0, xtol=1e-13)
    return np.sum(dos * expit((mu - levels) / kt)) / D


gap = np.array([np.sort(subbands(n)[0])[1] for n in densities])
assert np.all(gap > ef)                        # one subband at low temperature in this well
many_cold = np.array([many_subband_response(n, T_use) for n in densities])
many_warm = np.array([many_subband_response(n, 300.0) for n in densities])
assert np.allclose(many_cold, 1, atol=1e-3)

# --- Disorder, wall penetration and field ---
mobility = 500.0                               # cm2/Vs, rough
tau = mobility * 1e-4 * mass * sc.m_e / sc.e
broadening = sc.hbar / (2 * tau) / sc.e
disorder = np.array([quad(lambda y: 1 / (np.pi * (1 + y * y)),
                          -e / broadening, np.inf)[0] for e in ef])
barrier, m_barrier = 3.0, 0.5                  # eV and m_e, rough
penetration = np.sqrt(HB2 / (2 * m_barrier * barrier))
field_il = COUL * densities / kappa_il * 10    # MV/cm

screened_2kf = COUL / (2 * kappa * (2 * kf + q_tf))
assert np.all(np.diff(screened_2kf) < 0)


def show(label, values, digits=3):
    values = np.atleast_1d(values)
    print(label + ": " + "  ".join(f"{v:.{digits}f}" for v in values))


print("INPUTS (rough typical values)")
show("in-plane mass (m_e)", mass, 2)
show("spin-valley degeneracy", g, 0)
show("kappa semiconductor, high-k", [kappa_s, kappa_ox], 1)
show("temperature of use (K)", T_use, 0)
show("densities (1e12 cm^-2)", densities * 100, 1)
print("IDEAL SHEET AT ZERO TEMPERATURE, columns follow the densities")
show("mean kappa", kappa, 2)
show("D (1e14 eV^-1 cm^-2)", D)
show("D by state counting (same unit)", counted)
show("q_TF (nm^-1)", q_tf)
show("1/q_TF (nm)", 1 / q_tf)
show("k_F (nm^-1)", kf)
show("E_F (meV)", ef * 1e3, 1)
show("E_F/kT at temperature of use", ef / (KB * T_use), 0)
show("q_TF/k_F", q_tf / kf)
show("screening function at k_F", eps_kf)
show("screening function at 2k_F", eps_2kf)
show("screened potential at 2k_F (eV nm^2)", screened_2kf)
print("WHY: growth of D when k_F doubles, by counting")
show("2D parabolic", growth[2, 2])
show("2D linear", growth[2, 1])
show("3D parabolic", growth[3, 2])
show("response/D at q = 4k_F", response_beyond, 4)
print("GATE STACK")
show("high-k thickness (nm)", t_ox, 1)
show("interlayer thickness (nm), kappa", [t_il, kappa_il], 1)
show("q->0 screening, ideal gate, no interlayer", eps_gate_limit, 2)
show("TiN carriers, rough (1e22 cm^-3)", n_tin / 10, 1)
show("TiN screening length (nm)", lam_tin, 4)
show("same as high-k thickness (nm)", lam_tin * kappa_ox, 2)
show("at k_F: interlayer and ideal gate", eps_stack)
show("at k_F: with TiN screening length", eps_metal)
show("channel mean depth (nm)", depth, 1)
show("at k_F: with channel depth too", eps_full)
print("OTHER NEGLECTED EFFECTS")
show("exchange: D dmu/dn", exchange)
show("300 K, one subband: (dn/dmu)/D", thermal)
show("normal mass, other-valley mass (m_e)", [m_heavy, m_upper])
show("triangular-well gap to next subband (meV)", gap * 1e3, 1)
show("300 K, all triangular-well subbands: (dn/dmu)/D", many_warm)
show("4 K, all triangular-well subbands: (dn/dmu)/D", many_cold)
show("nonparabolicity alpha (1/eV)", alpha, 1)
show("nonparabolic D/D, in-plane energy only", nonparabolic)
show("mobility, rough (cm2/Vs)", mobility, 0)
show("level half-width from transport time (meV)", broadening * 1e3, 2)
show("disorder-smeared D/D", disorder)
show("barrier (eV), barrier mass (m_e)", [barrier, m_barrier], 1)
show("wall penetration length (nm)", penetration)
show("interlayer field from channel electrons (MV/cm)", field_il, 2)
print("done: every assertion held")
```

Running it gives:

```
INPUTS (rough typical values)
in-plane mass (m_e): 0.19
spin-valley degeneracy: 4
kappa semiconductor, high-k: 11.7  20.0
temperature of use (K): 4
densities (1e12 cm^-2): 2.5  5.0  10.0
IDEAL SHEET AT ZERO TEMPERATURE, columns follow the densities
mean kappa: 15.85
D (1e14 eV^-1 cm^-2): 1.587
D by state counting (same unit): 1.587  1.587  1.587
q_TF (nm^-1): 0.906
1/q_TF (nm): 1.104
k_F (nm^-1): 0.280  0.396  0.560
E_F (meV): 15.7  31.5  63.0
E_F/kT at temperature of use: 46  91  183
q_TF/k_F: 3.233  2.286  1.617
screening function at k_F: 4.233  3.286  2.617
screening function at 2k_F: 2.617  2.143  1.808
screened potential at 2k_F (eV nm^2): 0.389  0.336  0.282
WHY: growth of D when k_F doubles, by counting
2D parabolic: 1.000
2D linear: 2.000
3D parabolic: 2.001
response/D at q = 4k_F: 0.1340
GATE STACK
high-k thickness (nm): 3.0
interlayer thickness (nm), kappa: 0.7  4.0
q->0 screening, ideal gate, no interlayer: 5.31
TiN carriers, rough (1e22 cm^-3): 5.0
TiN screening length (nm): 0.0604
same as high-k thickness (nm): 1.21
at k_F: interlayer and ideal gate: 5.251  4.407  3.650
at k_F: with TiN screening length: 5.424  4.471  3.666
channel mean depth (nm): 1.5
at k_F: with channel depth too: 4.463  3.355  2.511
OTHER NEGLECTED EFFECTS
exchange: D dmu/dn: 0.485  0.636  0.743
300 K, one subband: (dn/dmu)/D: 0.456  0.704  0.913
normal mass, other-valley mass (m_e): 0.920  0.418
triangular-well gap to next subband (meV): 40.3  64.0  101.6
300 K, all triangular-well subbands: (dn/dmu)/D: 0.570  0.981  1.366
4 K, all triangular-well subbands: (dn/dmu)/D: 1.000  1.000  1.000
nonparabolicity alpha (1/eV): 0.5
nonparabolic D/D, in-plane energy only: 1.016  1.031  1.061
mobility, rough (cm2/Vs): 500
level half-width from transport time (meV): 6.09
disorder-smeared D/D: 0.882  0.939  0.969
barrier (eV), barrier mass (m_e): 3.0  0.5
wall penetration length (nm): 0.159
interlayer field from channel electrons (MV/cm): 1.13  2.26  4.52
done: every assertion held
```
